# Screened Interaction in a Polarizable Monolayer near a Metal, part 2

How does a nearby metal change the interaction between two charges in a monolayer? The monolayer is a sheet of zero thickness at $z=0$, without free carriers and with screening length $r_0$. Above it is a medium of permittivity $\varepsilon_t$; below it, a spacer of permittivity $\varepsilon_b$ and thickness $d$ ends at a grounded ideal metal at $z=-d$. The response is linear, static and local. In Hartree atomic units, two unit charges in vacuum interact with energy $1/r$.

$W(r)$ is the potential in the sheet at in-plane distance $r$ from a unit charge. An electron and a hole interact with energy $-W(r)$. The in-plane Fourier transform of $W(r)$ is

$$W(q)=\frac{4\pi}{\varepsilon_tq+\varepsilon_bq\coth(qd)+2r_0q^2}. \tag{1}$$

In the spacer, the potential $\phi$ is proportional to $\sinh[q(z+d)]$. The small-$q$ expansion contains

$$a=\frac{\varepsilon_td}{\varepsilon_b},\qquad \lambda^2=\frac{d^2}{3}+\frac{2r_0d}{\varepsilon_b}. \tag{5}$$

Its odd powers give power-law tails. For $r>0$,

$$q\to-\frac1{2\pi r^3},\qquad q^3\to\frac{9}{2\pi r^5},\qquad q^0,\,q^2,\,q^4\to0, \tag{6}$$

so that at large $r$

$$W(r)=\frac{2\varepsilon_td^2}{\varepsilon_b^2r^3}\left[1+\frac{9(2\lambda^2-a^2)}{r^2}+\dots\right]. \tag{7}$$

For a very close metal, with $a\ll\lambda$ and $d\ll\lambda$, the interaction first falls exponentially beyond $\lambda$, before this tail takes over:

$$W(r)\simeq\frac{2d}{\varepsilon_b\lambda^2}\,K_0(r/\lambda). \tag{8}$$

Here $K_0$ is the modified Bessel function, and $1/(1+\lambda^2q^2)$ has the inverse transform $K_0(r/\lambda)/(2\pi\lambda^2)$. For $d\ll r_0/\varepsilon_b$ and $r\ll\lambda$, (8) becomes $(1/r_0)[\ln(2\lambda/r)-\gamma]$, with Euler's constant $\gamma\simeq0.577$.

Without the metal, the spacer medium fills the lower half-space and the interaction is $W_\infty(r)$. With $k=(\varepsilon_t+\varepsilon_b)/2$, it is the same logarithm with $\lambda$ replaced by $r_0/k$ for $r\ll r_0/k$, and tends to $1/(kr)$ at large $r$.

**Q:** You have removed an exponential and then brought one back. What decides between the two?

**A:** The open space above the sheet. The term $\varepsilon_tq$ belongs to field lines that leave upward and return far away. They travel sideways through the open half-space instead of along the narrow gap, and cross the gap only where they come down to the metal.

Close that route with a second grounded metal at height $d_t$. The solution above becomes a hyperbolic sine like the one below, and $\varepsilon_tq$ becomes $\varepsilon_tq\coth(qd_t)$. This is even in $q$, so the cusp is gone. To find the decay, write the full equation between the metals as

$$-(\varepsilon\phi')'+q^2w(z)\phi=4\pi\delta(z),\qquad w(z)=\varepsilon(z)+2r_0\delta(z),$$

with primes again denoting derivatives in $z$. Expand $\phi$ in the modes $\phi_n$ that vanish at both metals and obey $-(\varepsilon\phi_n')'=\kappa_n^2w\phi_n$. They are orthogonal with the positive weight $w$, and I normalize them by $\int w\phi_n^2dz=1$. With $\phi=\sum_nc_n\phi_n$, multiplication by $\phi_n$ and integration give $(\kappa_n^2+q^2)c_n=4\pi\phi_n(0)$. At the sheet,

$$W(q)=4\pi\sum_n\frac{\phi_n(0)^2}{q^2+\kappa_n^2},\qquad W(r)=2\sum_n\phi_n(0)^2K_0(\kappa_nr).$$

The second formula uses the transform found for (8), with $\lambda=1/\kappa_n$. Every term falls exponentially, and the smallest $\kappa_n$ that contributes governs large distances. It is a zero of the denominator at $q=i\kappa$. Since $i\kappa\coth(i\kappa d)=\kappa\cot(\kappa d)$, the condition is

$$\varepsilon_t\kappa\cot(\kappa d_t)+\varepsilon_b\kappa\cot(\kappa d)=2r_0\kappa^2. \tag{9}$$

So two metals give an exponential cutoff, and one metal below an open half-space gives $1/r^3$.

**Q:** What happens at short distance? An exciton has its electron and hole close together. Does the metal destroy the attraction there?

**A:** It subtracts a finite constant. The difference between the two interactions at $r\to0$ is

$$C=\int_0^\infty\left[\frac{2q}{2kq+2r_0q^2}-\frac{2q}{\varepsilon_tq+\varepsilon_bq\coth(qd)+2r_0q^2}\right]dq .$$

The denominators differ by $\varepsilon_bq[\coth(qd)-1]=2\varepsilon_bq/(e^{2qd}-1)$. This falls exponentially for $q\gg1/d$, so the integral converges. The logarithmic rise at small $r$ survives, since it comes from large $q$, where the metal is not felt.

The constant also enters the energy of each single charge. In linear response a charge gains half of the potential that its own polarization produces at its position. The metal thus lowers the energy of an electron by $C/2$ and that of a hole by $C/2$. Their attraction at $r\to0$ weakens by $C$. The sum is zero: a tight neutral pair hardly notices the metal. For a widely separated pair the loss of attraction tends to zero and the total is lowered by $C$. This holds for classical charges and a static response.

**Q:** I want numbers for something that could be built.

**A:** Take a semiconducting monolayer with $r_0=4$ nm on $d=2$ nm of SiO$_2$, with $\varepsilon_b=3.9$, over a TiN gate. Vacuum lies above and the temperature is 300 K. These are rough, round values. In these units every $W$ in inverse nanometres is multiplied by $e^2/(4\pi\epsilon_0)=1.440$ eV nm. The lengths are

$$a=\frac{2}{3.9}=0.513\ \text{nm},\qquad \lambda=\sqrt{\frac{2^2}{3}+\frac{2\cdot4\cdot2}{3.9}}=2.33\ \text{nm},$$

and the tail coefficient is $2\cdot(2/3.9)^2\cdot1.440=0.757$ eV nm$^3$. Energies in meV:

| $r$ (nm) | no metal | metal | $K_0$ form | $1/r^3$ term |
|---:|---:|---:|---:|---:|
| 1 | 377 | 264 | 286 | 757 |
| 2 | 234 | 126 | 141 | 94.7 |
| 5 | 110 | 24.4 | 25.9 | 6.06 |
| 10 | 57.5 | 2.78 | 2.20 | 0.757 |
| 20 | 29.2 | 0.145 | 0.0216 | 0.0947 |
| 100 | 5.88 | 0.000765 | $10^{-17}$ | 0.000757 |

"No metal" means that the oxide fills the whole lower half-space, with everything else held fixed. At 10 nm the metal reduces the interaction by a factor $57.46/2.777\simeq21$.

**Q:** At 20 nm the tail formula is still well off. Is that not far beyond $\lambda$?

**A:** It is, but the correction in (7) has a large coefficient:

$$9(2\lambda^2-a^2)=9(2\cdot5.436-0.263)=95.5\ \text{nm}^2 .$$

At 20 nm it adds $95.5/400=24\%$ to the leading term, while the full result lies 53% above that term. The first correction alone is therefore not yet sufficient there. At 100 nm it adds about 1%, which agrees with the table. There the logarithmic slope $d\ln W/d\ln r$ is $-3.02$ with the metal and $-1.00$ without it.

The $K_0$ form lies 12% above the full result at 2 nm and 21% below it at 10 nm. This is fair for $a/\lambda=0.22$, but the example is not deep in that regime, because $d/\lambda=0.86$. Nor does the metal end a long logarithmic range here: the isolated length $r_0/k=4/2.45=1.6$ nm is already shorter than $\lambda$.

**Q:** Then what single distance would you quote for the cutoff?

**A:** The distance at which the metal halves the interaction. It is 2.3 nm for this spacer. With $r_0$ and the permittivities held fixed, it is 1.2, 5.2, 9.9 and 19.0 nm for $d=1$, 5, 10 and 20 nm. Over this range it stays between $0.9d$ and $1.2d$, so here the spacer thickness itself is a serviceable estimate. For much thinner spacers, with $\lambda\ll r_0/k$, both interactions are logarithms at the halving distance: $r_0W\simeq\ln(2\lambda/r)-\gamma$ and $r_0(W_\infty-W)\simeq\ln[r_0/(k\lambda)]$. Halving means that these two are equal, which gives $r=2e^{-\gamma}k\lambda^2/r_0=4e^{-\gamma}kd/\varepsilon_b\simeq1.4d$ for these permittivities. The halving distance thus remains proportional to $d$, while $\lambda$, beyond which (8) falls exponentially, scales as $\sqrt d$. This is a limit of the model and cannot be reached with the present $r_0$: even $d=0.1$ nm gives $\lambda=0.46$ nm against $r_0/k=1.6$ nm, and such a spacer and its halving distance are smaller than the thickness of a real monolayer.

Another measure is the distance at which $W$ falls to $k_BT=25.9$ meV. The metal moves it from 22.6 to 4.9 nm. At short distance the removed constant is $C=115$ meV. The table shows it nearly reached at 1 nm, where the difference is $377.1-263.9=113$ meV. A second metal 2 nm above the sheet, with vacuum between, would by (9) give an exponential decay length of 2.16 nm.

**Q:** TiN is not an ideal metal, and your monolayer has atoms in it. How much of this survives?

**A:** Both effects change the electrical distance to the metal, and the tail shows how. At $q\to0$ the displacement field below the charge is constant. The potential at the charge is that field times a sum over the layers of thickness divided by permittivity. In the Thomas–Fermi model of a metal with a sharp edge and screening length $\ell$, the potential decays as $e^{-|z+d|/\ell}$, which adds $\ell$ if the background permittivity is 1. For a monolayer of thickness $t$ with the charge at its middle, the lower half adds $t/(2\varepsilon_\perp)$, where $\varepsilon_\perp$ is its permittivity normal to the plane. Hence $d/\varepsilon_b$ is replaced by

$$D=\frac d{\varepsilon_b}+\frac{t}{2\varepsilon_\perp}+\ell .$$

The lower layers contribute even powers of $q$ beyond this constant. The upper half of the film changes $\varepsilon_tq$ at order $q^2$. So the small-$q$ form is $W=4\pi D(1-\varepsilon_tDq+\dots)$, and (6) gives the tail $2\varepsilon_tD^2/r^3$.

For TiN I take free electrons at a round density of $5\times10^{22}$ cm$^{-3}$, for which the Thomas–Fermi length is $\ell=0.060$ nm. For the film I take $t=0.6$ nm and $\varepsilon_\perp=6$. Then

$$D=0.513+0.050+0.060=0.623\ \text{nm},$$

against 0.513 nm in the ideal model. The tail grows by $(0.623/0.513)^2\simeq1.5$, and $W$ at 10 nm rises from 2.8 to 4.1 meV. The power law is unchanged. The sign of the metal's term belongs to the sharp-edge model, in which electrons cannot leave the metal. At a free jellium surface of this density they spill out, and the induced charge lies outside the edge by a distance comparable with $\ell$. With $-\ell$ in place of $+\ell$, $D$ would be 0.50 nm, slightly below the ideal value. For a real TiN/SiO$_2$ interface the term depends on the interface and on where $d$ is measured, so $\ell$ gives the size of the uncertainty and not its sign. At distances comparable with the film thickness, the strict sheet model is not reliable.

**Q:** You also used the static permittivity of the oxide. Electrons in the monolayer need not wait for its lattice.

**A:** That is a larger effect. For processes too fast for the lattice of SiO$_2$, a rough electronic value is $\varepsilon_b=2.1$. With the rest of the ideal model fixed, the tail grows by $(3.9/2.1)^2=3.4$, and $W$ at 10 nm becomes 7.9 meV. Intermediate frequencies need a frequency-dependent permittivity, which this derivation does not contain.

**Q:** And free carriers? A gate is there to put them into the monolayer.

**A:** They change the answer in the opposite direction. Let mobile carriers of charge $s=\pm1$ have mean density $n$, with their mean charge compensated by the gate. In a weak potential their charge density is $sn\,e^{-s\phi/k_BT}\simeq sn-n\phi/k_BT$. The second term adds $4\pi n/k_BT$ to the denominator of $W(q)$. In the ideal tail, $\varepsilon_b/d$ is then replaced by $\varepsilon_b/d+4\pi n/k_BT$. The tail falls to a quarter when the two terms are equal. With the factor $e^2/(4\pi\epsilon_0)$ restored, this happens at

$$n=\frac{3.9\cdot0.02585}{4\pi\cdot1.440\cdot2}\ \text{nm}^{-2}=2.8\times10^{11}\ \text{cm}^{-2}.$$

At $10^{11}$ cm$^{-2}$ the tail is already reduced to 0.54 of its undoped value, and $W$ at 10 nm to 1.4 meV. For a mass of 0.5 electron masses and two valleys, degeneracy sets in near $1.1\times10^{13}$ cm$^{-2}$, so Boltzmann statistics are adequate here. The linear step requires $W$ to be small compared with $k_BT$. In the undoped layer $W$ exceeds $k_BT$ within about 5 nm of the charge, so the linear step fails there. Carriers that the charge repels are displaced less than the linear formula says, because their density cannot fall below zero, and they reduce the tail less. A carrier that the charge attracts can become bound to it, which the formula does not describe at all. These carrier results are therefore linear-response estimates for a weak test charge, not accurate values for a unit charge. The result is a thermal average over the carriers, not the field of one particular arrangement.

**Q:** Put the model beside a real gated monolayer, then. What would you hold on to?

**A:** TiN and SiO$_2$ are real gate-stack materials, and the permittivities and the screening length $r_0$ are of a realistic size. A 2 nm oxide is thin; under a thicker oxide the metal acts at correspondingly larger distances. The assumption that fails most clearly once the gate fills the channel is the undoped sheet. A carrier density of $10^{12}$ cm$^{-2}$, for example, is above the density that quarters the tail, so the undoped tail is then not a usable estimate.

Two other limits are less severe for these numbers. The tunnelling exponential through the oxide, for a rough barrier of 3 eV and a mass of 0.4 electron masses, is $1.8\times10^{-10}$ per attempt. At a rough $10^{14}$ attempts per second, a charge then stays for some tens of microseconds. This is long enough for the static response assumed here, but an oxide this thin does leak. The field of one charge at the metal below it is 1.3 MV/cm, against a rough breakdown field of 10 MV/cm for SiO$_2$. The field is stronger closer to the charge. In the sheet model it is about 5 MV/cm at 0.5 nm below the charge and passes 10 MV/cm within about 0.3 nm, where neither a linear permittivity nor the sheet model is reliable. The gate bias adds its own field.

A metal placed directly on the monolayer, as in a source or drain contact, is a different case. Electronic states can then mix and charge can transfer, and the spacer that defines $d$ is missing. The formulas apply where an insulating gap keeps the two electronically separate. The full set of computed values is in the numerical output below.

## Calculated quantities

```
e^2/(4 pi eps0) = 1.43996 eV nm; kT = 25.85 meV
spacer d = 2.0 nm, eps_b = 3.9, eps_t = 1.0, r0 = 4.0 nm
a = 0.5128 nm; lambda = 2.3315 nm; a/lambda = 0.220
W(q=0) = 4 pi d/eps_b = 9.280 eV nm^2
tail coefficient r^3 W = 0.7574 eV nm^3
coefficient of 1/r^2 correction = 95.48 nm^2 (numerical at 200 nm: 95.95)
r (nm) | no metal | with metal | K0 form | 1/r^3 tail   (all meV)
   0.5 | 557.6 | 443.1 | 458.1 | 6059
     1 | 377.1 | 263.9 | 286.4 | 757.4
     2 | 234.1 | 126 | 140.8 | 94.67
     5 | 109.6 | 24.36 | 25.94 | 6.059
    10 | 57.46 | 2.777 | 2.197 | 0.7574
    20 | 29.2 | 0.1452 | 0.02158 | 0.09467
    50 | 11.74 | 0.006312 | 3.551e-08 | 0.006059
   100 | 5.876 | 0.0007648 | 1.223e-17 | 0.0007574
log slope at 100 nm: no metal -0.999, with metal -3.020
constant removed at r -> 0: 115.0 meV
d =  1.0 nm: metal halves W at r = 1.19 nm
d =  2.0 nm: metal halves W at r = 2.27 nm
d =  5.0 nm: metal halves W at r = 5.24 nm
d = 10.0 nm: metal halves W at r = 9.91 nm
d = 20.0 nm: metal halves W at r = 18.98 nm
W = kT at r = 22.62 nm (no metal), 4.88 nm (metal)
two metals, both at 2.0 nm: decay length 1/kappa = 2.164 nm
Neglected effects, W at 10 nm in meV and tail relative to ideal model:
  ideal model: 2.777 meV, tail x 1.000
  metal penetration: 3.540 meV, tail x 1.249
  film thickness: 3.274 meV, tail x 1.204
  both of these: 4.073 meV, tail x 1.477
  fast oxide response: 7.869 meV, tail x 3.449
  1e11 cm^-2 carriers: 1.438 meV, tail x 0.541
TiN: density 5.0e+22 cm^-3, screening length 0.0604 nm
film: t = 0.6 nm, eps_perp = 6.0, eps_par = 14.33
fast oxide permittivity = 2.1
series distance D: ideal 0.5128 nm, extended 0.6232 nm
carrier density that quarters the tail = 2.786e+11 cm^-2
degeneracy density (m = 0.5, 2 valleys) = 1.080e+13 cm^-2
tunnelling exponential (3.0 eV, m = 0.4): 1.78e-10
oxide field at metal under one charge = 1.291 MV/cm
```
